# Negative quantum capacitance of an unpolarised Hartree-Fock electron layer: verification in Python

```python
"""Hartree-Fock quantum capacitance of a two-dimensional electron layer.

Result under test: for an ideal, single-valley layer held unpolarised at T = 0,
    1/C_q = (pi hbar^2 / (m e^2)) * (1 - sqrt(2) rs / pi),
so C_q = e^2 dn/dmu is negative for rs > pi/sqrt(2).
Symbols: n sheet density, mu chemical potential without the capacitor's
Hartree energy, rs = 1/(a sqrt(pi n)), a = effective Bohr radius, kF = Fermi
wave number. Effective atomic units (hbar = m = e^2/(4 pi eps) = 1) are used
inside the functions; laboratory units appear in the worked example.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1, expit, j0, ai_zeros
from pyscf.dft import libxc

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(80)
angle = (nodes + 1) * pi / 4
angle_weight = weights * pi / 4


def density(rs):
    return 1 / (pi * rs**2)


def exchange_spin(ns, factor=None):
    """Exchange energy per area of one spin, from overlapping Fermi discs.
    factor(q) multiplies the bare interaction 2 pi/q."""
    k = np.sqrt(4 * pi * ns)
    x = np.sin(angle)
    q = 2 * k * x
    overlap = 2 * k**2 * (pi / 2 - angle - x * np.cos(angle))
    f = 1.0 if factor is None else factor(q)
    return -0.5 * np.sum(angle_weight * 2 * k * np.cos(angle)
                         * f * overlap) / (4 * pi**2)


def kinetic_spin(ns):
    """Kinetic energy per area of one spin, summed over the Fermi disc."""
    k = np.sqrt(4 * pi * ns)
    kk = (nodes + 1) * k / 2
    return np.sum(weights * k / 2 * kk**3 / (4 * pi))


def energy(n, zeta=0.0, factor=None):
    """Energy per area at spin polarisation zeta."""
    return sum(kinetic_spin(s) + exchange_spin(s, factor)
               for s in (n * (1 + zeta) / 2, n * (1 - zeta) / 2))


def first(f, n):
    h = 1e-4 * n
    return (f(n + h) - f(n - h)) / (2 * h)


def second(f, n):
    h = 1e-3 * n
    return (f(n + h) - 2 * f(n) + f(n - h)) / h**2


# ---- Energy, chemical potential and inverse compressibility
for rs in (0.7, 2.0, 5.0):
    n = density(rs)
    kF = np.sqrt(2) / rs
    ex = 2 * exchange_spin(n / 2) / n
    assert abs(ex / (-4 * np.sqrt(2) / (3 * pi * rs)) - 1) < 1e-8
    library_ex = libxc.eval_xc('LDA_X_2D', np.array([n]), spin=0, deriv=1)[0]
    assert abs(float(np.ravel(library_ex)[0]) / ex - 1) < 1e-5
    sigma = -quad(lambda p: p * 4 * ellipkm1(((kF - p) / (kF + p))**2)
                  / (kF + p), 0, kF, limit=200)[0] / (2 * pi)
    assert abs(sigma / (-2 * kF / pi) - 1) < 1e-6
    assert abs(first(energy, n) - (kF**2 / 2 + sigma)) < 1e-6
    formula = pi * (1 - np.sqrt(2) * rs / pi)
    assert abs(second(energy, n) - formula) < 1e-4

rs_zero = brentq(lambda r: second(energy, density(r)), 1, 4)
assert abs(rs_zero - pi / np.sqrt(2)) < 1e-4
assert second(energy, density(2.1)) > 0 > second(energy, density(2.3))

# ---- Spin polarisation within Hartree-Fock theory
zetas = np.linspace(0, 1, 101)


def best_zeta(rs):
    return zetas[np.argmin([energy(density(rs), z) for z in zetas])]


def spin_curvature(rs):
    n, h = density(rs), 0.01
    return (energy(n, h) - 2 * energy(n) + energy(n, -h)) / h**2


rs_spin = brentq(lambda r: energy(density(r), 1) - energy(density(r)), 1, 4)
rs_local = brentq(spin_curvature, 1, 4)
rs_pol = brentq(lambda r: second(lambda n: energy(n, 1), density(r)), 1, 5)
assert abs(rs_spin - 3 * pi / (8 * (2 - np.sqrt(2)))) < 1e-6
assert abs(rs_local - pi / np.sqrt(2)) < 1e-3
assert abs(rs_pol - pi) < 1e-4
assert best_zeta(1.95) == 0 and best_zeta(2.07) == 1 and best_zeta(4) == 1
n_spin = density(rs_spin)
mu_drop = first(lambda n: energy(n, 1), n_spin) - first(energy, n_spin)
assert mu_drop > 0

# ---- Worked example: rough typical inputs for a Ga2O3 interface layer
mass, eps_s, eps_ox = 0.28, 10.0, 9.0
n_cm2, d_ox_nm = 5e11, 20.0
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9
hartree_ev = sc.physical_constants['Hartree energy in eV'][0]
a_nm = bohr_nm * eps_s / mass
unit_mev = 1e3 * hartree_ev * mass / eps_s**2
to_au = 1e-14 * a_nm**2
n0 = n_cm2 * to_au
rs0 = 1 / np.sqrt(pi * n0)
kF0 = np.sqrt(2 * pi * n0)
fermi_mev = pi * n0 * unit_mev
exchange_mev = 2 * kF0 / pi * unit_mev
n_threshold = density(pi / np.sqrt(2)) / to_au
ideal = pi - 2 / kF0
slope_unit = unit_mev * to_au * 1e11


def capacitance(length_nm, eps):
    """Capacitance in uF/cm2 of a dielectric of given thickness."""
    return 100 * sc.epsilon_0 * eps / (length_nm * 1e-9)


length_q = a_nm * ideal / (4 * pi)
C_q = capacitance(length_q, eps_s)
C_ox = capacitance(d_ox_nm, eps_ox)
C_total = 1 / (1 / C_ox + 1 / C_q)
# The same quantum capacitance directly from SI constants.
si_slope = pi * sc.hbar**2 / (mass * sc.m_e * sc.e**2)
C_si = 100 / (si_slope * (1 - np.sqrt(2) * rs0 / pi))
assert abs(C_si / C_q - 1) < 1e-6

# Series law against direct minimisation of the capacitor's total energy.
gap = d_ox_nm * eps_s / eps_ox / a_nm
voltage0 = 4 * pi * n0 * gap + first(energy, n0)


def charge(voltage):
    return minimize_scalar(
        lambda n: 2 * pi * gap * n**2 + energy(n) - n * voltage,
        bounds=(0.5 * n0, 1.5 * n0), method='bounded',
        options={'xatol': 1e-12}).x


dv = 0.01 * voltage0
response = (charge(voltage0 + dv) - charge(voltage0 - dv)) / (2 * dv)
C_min = response * 4 * pi * capacitance(a_nm, eps_s)
assert abs(C_min / C_total - 1) < 2e-4
assert C_total > C_ox * 1.002

# ---- Gate screening of the exchange interaction
gated = second(lambda n: energy(
    n, factor=lambda q: 1 - np.exp(-2 * q * gap)), n0)


# ---- Finite thickness: Fang-Howard density b^3 z^2 exp(-b z)/2
def fh_factor(x):
    return (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)


def fh_density(z):
    return z**2 * np.exp(-z) / 2


for x in (0.3, 1.2):
    direct = 2 * dblquad(lambda y, z: fh_density(z) * fh_density(y)
                         * np.exp(-x * (z - y)), 0, 45, 0, lambda z: z)[0]
    assert abs(direct - fh_factor(x)) < 1e-6
field_integral = quad(lambda t: (np.exp(-t) * (1 + t + t * t / 2))**2,
                      0, 60)[0]
kinetic_integral = quad(lambda t: 0.25 * (1 - t / 2)**2 * np.exp(-t),
                        0, 60)[0]
assert abs(field_integral - 33 / 16) < 1e-8
assert abs(kinetic_integral - 1 / 8) < 1e-8


def fh_b(n):
    return (33 * pi * n / 2)**(1 / 3)


b_best = minimize_scalar(lambda b: kinetic_integral * b**2
                         + 2 * pi * n0 * field_integral / b,
                         bounds=(0.05, 10), method='bounded',
                         options={'xatol': 1e-9}).x
assert abs(b_best / fh_b(n0) - 1) < 1e-5
thick = second(lambda n: energy(
    n, factor=lambda q: fh_factor(q / fh_b(n))), n0)
subband = second(lambda n: 3 * n * fh_b(n)**2 / 8, n0)
length_sub = a_nm * subband / (4 * pi)
length_thick = a_nm * thick / (4 * pi)
C_thick = 1 / (1 / C_ox + (length_sub + length_thick)
               / capacitance(1.0, eps_s))
assert thick > ideal
assert length_sub > abs(length_q) and C_thick < C_ox


# ---- Correlation from the published two-dimensional AMGB functional
def correlation(n, polarised=False):
    if polarised:
        rho = np.array([[n * (1 - 1e-8)], [n * 1e-8]])
        out = libxc.eval_xc('LDA_C_2D_AMGB', rho, spin=1, deriv=1)[0]
    else:
        out = libxc.eval_xc('LDA_C_2D_AMGB', np.array([n]),
                            spin=0, deriv=1)[0]
    return n * float(np.ravel(out)[0])


def correlated(n):
    return energy(n) + correlation(n)


corr = second(correlated, n0)
rs_corr = brentq(lambda r: second(correlated, density(r)), 1, 4)
gap_hf = (energy(n0, 1) - energy(n0)) / n0 * unit_mev
gap_corr = gap_hf + (correlation(n0, True) - correlation(n0)) / n0 * unit_mev
assert rs_corr < rs_zero
assert gap_hf < 0 < gap_corr

# ---- Temperature: first-order exchange free energy at fixed density
tk, tkw = np.polynomial.legendre.leggauss(300)
tr, trw = np.polynomial.legendre.leggauss(400)


def thermal_exchange(n, kT):
    """Exchange energy per area from the one-body density matrix."""
    ef = pi * n
    t = kT / ef
    mu = kT * np.log(np.expm1(ef / kT))
    kmax = np.sqrt(2 * (max(mu, 0) + 36 * kT))
    k = (tk + 1) * kmax / 2
    rmax = min(80, 12 / t + 12 / np.sqrt(t)) / np.sqrt(2 * ef)
    r = (tr + 1) * rmax / 2
    occupied = tkw * kmax / 2 * k * expit((mu - k**2 / 2) / kT)
    matrix = j0(np.outer(r, k)) @ occupied / pi
    return -pi / 2 * np.sum(trw * rmax / 2 * matrix**2)


cold = thermal_exchange(n0, 0.02 * pi * n0)
assert abs(cold / (2 * exchange_spin(n0 / 2)) - 1) < 5e-3
hot_kT = 200 * pi * n0
classical = -pi / 4 * n0**2 * np.sqrt(pi / hot_kT)
assert abs(thermal_exchange(n0, hot_kT) / classical - 1) < 1e-2


def thermal_slope(temperature):
    kT = sc.k * temperature / sc.e * 1e3 / unit_mev
    h = 0.02 * n0
    ex2 = (thermal_exchange(n0 + h, kT) - 2 * thermal_exchange(n0, kT)
           + thermal_exchange(n0 - h, kT)) / h**2
    return pi / (-np.expm1(-pi * n0 / kT)) + ex2


slope_4K, slope_300K = thermal_slope(4.0), thermal_slope(300.0)
assert slope_4K < 0 < slope_300K
T_sign = brentq(thermal_slope, 5, 300, xtol=1e-3)

# ---- Other neglected effects, sized for the same layer
mass_ratio = 1.1
s = np.sqrt(mass_ratio)
aniso = quad(lambda p: 1 / np.sqrt(s * np.cos(p)**2 + np.sin(p)**2 / s),
             0, 2 * pi)[0] / (2 * pi)
rs_aniso = pi / np.sqrt(2) / aniso
rs_mismatch = rs0 * eps_s / ((eps_s + eps_ox) / 2)
eps_fast, phonon_mev = 3.6, 44.0
mobility = 2500.0
broadening = 1e3 * sc.hbar / (mass * sc.m_e * mobility * 1e-4)
field_ox = sc.e * n_cm2 * 1e4 / (sc.epsilon_0 * eps_ox) * 1e-8
barrier_ev, barrier_mass = 1.5, 0.3
kappa = np.sqrt(2 * barrier_mass * sc.m_e * barrier_ev * sc.e) / sc.hbar
log_tunnel = -2 * kappa * d_ox_nm * 1e-9 / np.log(10)
zeros = -ai_zeros(2)[0]
mean_force = 2 * pi * n0
spacing = (zeros[1] - zeros[0]) * (mean_force**2 / 2)**(1 / 3) * unit_mev


def show(label, value, unit=''):
    print(f'{label}: {value:.5g} {unit}'.rstrip())


show('Threshold rs, numerical root', rs_zero)
show('Threshold rs, pi/sqrt(2)', pi / np.sqrt(2))
show('HF spin transition rs', rs_spin)
show('Local spin instability rs', rs_local)
show('Polarised-branch threshold rs', rs_pol)
show('mu drop at spin transition', mu_drop, 'effective hartree')
show('Input mass', mass, 'm0')
show('Input semiconductor permittivity', eps_s)
show('Input oxide permittivity', eps_ox)
show('Input oxide thickness', d_ox_nm, 'nm')
show('Input sheet density', n_cm2, 'cm^-2')
show('Effective Bohr radius', a_nm, 'nm')
show('Effective hartree', unit_mev, 'meV')
show('Example rs', rs0)
show('Threshold density', n_threshold, 'cm^-2')
show('Fermi wave number', kF0 / a_nm, 'nm^-1')
show('Fermi energy', fermi_mev, 'meV')
show('Exchange shift at Fermi level', -exchange_mev, 'meV')
show('Kinetic dmu/dn', pi * slope_unit, 'meV per 1e11 cm^-2')
show('Exchange dmu/dn', -2 / kF0 * slope_unit, 'meV per 1e11 cm^-2')
show('Total dmu/dn', ideal * slope_unit, 'meV per 1e11 cm^-2')
show('Quantum length', length_q, 'nm')
show('Quantum capacitance', C_q, 'uF/cm2')
show('Oxide capacitance', C_ox, 'uF/cm2')
show('Ideal total capacitance', C_total, 'uF/cm2')
show('Total by energy minimisation', C_min, 'uF/cm2')
print('Ratios below: dmu/dn over its free-electron T=0 value')
show('Ratio, ideal HF', ideal / pi)
show('Ratio, gate screening', gated / pi)
show('Ratio, finite thickness, in-plane part only', thick / pi)
show('Ratio, with correlation', corr / pi)
show('Ratio, 4 K', slope_4K / pi)
show('Ratio, 300 K', slope_300K / pi)
show('Temperature of sign change, first-order exchange', T_sign, 'K')
show('Mean depth of Fang-Howard density', 3 / fh_b(n0) * a_nm, 'nm')
show('Electrostatic subband length', length_sub, 'nm')
show('In-plane length, finite thickness', length_thick, 'nm')
show('Total capacitance, finite thickness', C_thick, 'uF/cm2')
show('Threshold rs with correlation', rs_corr)
show('Polarised minus unpolarised, HF', gap_hf, 'meV/electron')
show('Same with correlation', gap_corr, 'meV/electron')
show('Input mass anisotropy ratio', mass_ratio)
show('Threshold rs, anisotropic, from geometric-mean mass', rs_aniso)
show('Example rs, mean permittivity', rs_mismatch)
show('Input high-frequency permittivity', eps_fast)
show('Example rs, high-frequency value', rs0 * eps_s / eps_fast)
show('Input polar phonon energy', phonon_mev, 'meV')
show('Input low-temperature mobility', mobility, 'cm2/Vs')
show('Disorder broadening hbar/tau', broadening, 'meV')
show('Triangular-well spacing, not valid for this layer', spacing, 'meV')
show('Oxide field', field_ox, 'MV/cm')
show('Input barrier height', barrier_ev, 'eV')
show('Input barrier mass', barrier_mass, 'm0')
show('log10 tunnelling probability, flat barrier', log_tunnel)
print('finished without a failed check')
```

Output:

```
Threshold rs, numerical root: 2.2214
Threshold rs, pi/sqrt(2): 2.2214
HF spin transition rs: 2.0111
Local spin instability rs: 2.2214
Polarised-branch threshold rs: 3.1416
mu drop at spin transition: 0.06181 effective hartree
Input mass: 0.28 m0
Input semiconductor permittivity: 10
Input oxide permittivity: 9
Input oxide thickness: 20 nm
Input sheet density: 5e+11 cm^-2
Effective Bohr radius: 1.8899 nm
Effective hartree: 76.192 meV
Example rs: 4.2218
Threshold density: 1.8059e+12 cm^-2
Fermi wave number: 0.17725 nm^-1
Fermi energy: 4.2748 meV
Exchange shift at Fermi level: -16.248 meV
Kinetic dmu/dn: 0.85496 meV per 1e11 cm^-2
Exchange dmu/dn: -1.6248 meV per 1e11 cm^-2
Total dmu/dn: -0.76987 meV per 1e11 cm^-2
Quantum length: -0.42546 nm
Quantum capacitance: -20.811 uF/cm2
Oxide capacitance: 0.39844 uF/cm2
Ideal total capacitance: 0.40622 uF/cm2
Total by energy minimisation: 0.40622 uF/cm2
Ratios below: dmu/dn over its free-electron T=0 value
Ratio, ideal HF: -0.90047
Ratio, gate screening: -0.89272
Ratio, finite thickness, in-plane part only: -0.25802
Ratio, with correlation: -1.2595
Ratio, 4 K: -0.89385
Ratio, 300 K: 5.1515
Temperature of sign change, first-order exchange: 82.516 K
Mean depth of Fang-Howard density: 5.8175 nm
Electrostatic subband length: 3.3329 nm
In-plane length, finite thickness: -0.12191 nm
Total capacitance, finite thickness: 0.34813 uF/cm2
Threshold rs with correlation: 2.0339
Polarised minus unpolarised, HF: -2.3494 meV/electron
Same with correlation: 0.69716 meV/electron
Input mass anisotropy ratio: 1.1
Threshold rs, anisotropic, from geometric-mean mass: 2.2218
Example rs, mean permittivity: 4.444
Input high-frequency permittivity: 3.6
Example rs, high-frequency value: 11.727
Input polar phonon energy: 44 meV
Input low-temperature mobility: 2500 cm2/Vs
Disorder broadening hbar/tau: 1.6538 meV
Triangular-well spacing, not valid for this layer: 24.618 meV
Oxide field: 0.10053 MV/cm
Input barrier height: 1.5 eV
Input barrier mass: 0.3 m0
log10 tunnelling probability, flat barrier: -59.702
finished without a failed check
```
